**Modified Patankar-Euler step for a closed radical network**

The program tests the step $x_i=c_i+\Delta t\sum_j(w_{ji}x_j-w_{ij}x_i)$, where $c_i$ and $x_i$ are the old and new atom contents of species $i$ and $w_{ij}$ is the frequency of atom transfer from $i$ to $j$, frozen at the old state. In exact rational arithmetic it asserts, for 30 oxygen states and steps from $10^{-9}$ to $10^9$ s, that the total is unchanged and that every content stays above its positive lower bound. It also asserts first-order convergence against an implicit Runge-Kutta reference, and that a steady state is preserved for three very different steps. For O, O$_2$ and O$_3$ at 760 Torr and 300 K, explicit Euler turns the O density negative beyond 2.77 µs, while still conserving the total. The output also shows the limits of the method: one 10 µs step gives 2.7 times the reference ozone density, and in an F + H$_2$ case the fluorine content grows 3.73-fold although the atom total holds. With 1000 geometrically growing steps to 1 s, the largest relative error of any species at the end point is $3.8\times10^{-4}$, partly because early and late errors cancel. During the run the errors are larger: O is off by up to 39 % near 26 µs, and ozone by 1.4 % at 100 µs. The last lines size some neglected effects from rough inputs. They leave out the heat released by the pulse that makes the first O atoms. The wall loss printed there covers only the slowest diffusion mode; a fully absorbing wall would take about 1.8 % of the initial O atoms, mostly from the gas next to it.

## Check in Python

```python
"""Modified Patankar-Euler (MPE) for a closed production-destruction network.

Result under test: with c[i] = atoms per volume held by species i and w[i][j] the
frequency at which atoms of pool i pass to pool j (frozen at the old state), the step
    x[i] = c[i] + dt * sum_j (w[j][i]*x[j] - w[i][j]*x[i])
keeps sum(x) = sum(c) and x[i] >= c[i]/(1 + dt*sum_j w[i][j]) for every dt > 0.
Explicit Euler keeps the sum but can give negative densities.  MPE does not keep
reaction stoichiometry or separate elements; these defects are measured too.
Densities are in cm^-3, times in s, species order O, O2, O3.
"""
from fractions import Fraction
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq


def loss_frequencies(density, reactions, atoms):
    """Each reactant molecule shares its atoms among products by atom content."""
    size = len(atoms)
    w = [[0] * size for _ in range(size)]
    for coefficient, reactants, products in reactions:
        total = sum(atoms[j] for j in products)
        assert total == sum(atoms[i] for i in reactants)
        for place, i in enumerate(reactants):
            frequency = coefficient
            for other_place, other in enumerate(reactants):
                if other_place != place:
                    frequency = frequency * density[other]
            for j in products:
                w[i][j] = w[i][j] + frequency * atoms[j] / total
    return w


def mpe_solve(c, dt, w):
    """Solve the MPE linear system by elimination that never subtracts."""
    size = len(c)
    flow = [[dt * w[i][j] for j in range(size)] for i in range(size)]
    column_sum = [1] * size
    rhs = list(c)
    pivot = [1] * size
    for k in range(size - 1, 0, -1):
        pivot[k] = column_sum[k] + sum(flow[k][i] for i in range(k))
        for j in range(k):
            share = flow[j][k] / pivot[k]
            column_sum[j] = column_sum[j] + column_sum[k] * share
            for i in range(k):
                if i != j:
                    flow[j][i] = flow[j][i] + flow[k][i] * share
        for i in range(k):
            rhs[i] = rhs[i] + flow[k][i] * rhs[k] / pivot[k]
    x = [rhs[0] / column_sum[0]]
    for k in range(1, size):
        x.append((rhs[k] + sum(flow[j][k] * x[j] for j in range(k))) / pivot[k])
    return x


def mpe_step(c, dt, reactions, atoms):
    density = [ci / ai for ci, ai in zip(c, atoms)]
    return mpe_solve(c, dt, loss_frequencies(density, reactions, atoms))


# ---------------- example: oxygen at atmospheric pressure ----------------
pressure_torr, temperature = 760.0, 300.0
M = pressure_torr * const.torr / (const.k * temperature) * 1e-6
k_ozone, k_destroy, k_pair = 6e-34, 8e-15, 1e-33   # cm6/s, cm3/s, cm6/s (rough)
nu_O2, nu_O3 = 0.01, 0.1                           # dissociation frequencies, 1/s
n_O_start = 5e16
atoms = [1, 2, 3]
atom_array = np.array(atoms, float)
reactions = [(nu_O2, [1], [0, 0]), (nu_O3, [2], [0, 1]),
             (k_ozone * M, [0, 1], [2]), (k_destroy, [0, 2], [1, 1]),
             (k_pair * M, [0, 0], [1])]
n_start = np.array([n_O_start, M - n_O_start / 2, 0.0])
c_start = n_start * atom_array
total_atoms = c_start.sum()


def oxygen_rates(n):
    """Rate equations written directly from the stoichiometry."""
    O, O2, O3 = n
    make = k_ozone * M * O * O2
    destroy = k_destroy * O * O3
    pair = k_pair * M * O * O
    return np.array([2*nu_O2*O2 + nu_O3*O3 - make - destroy - 2*pair,
                     -nu_O2*O2 + nu_O3*O3 - make + 2*destroy + pair,
                     -nu_O3*O3 + make - destroy])


def gains_and_frequencies(c):
    w = np.array(loss_frequencies(c / atom_array, reactions, atoms), float)
    return w.T @ c, w.sum(axis=1)


def euler_step(c, dt):
    gain, frequency = gains_and_frequencies(c)
    return c + dt * (gain - frequency * c)


def mpe_run(c, steps):
    for dt in steps:
        c = mpe_step(c, dt, reactions, atoms)
        assert min(c) > 0
    return np.array(c)


rng = np.random.default_rng(4)

# Pool flows reproduce the stoichiometric rate equations.
for _ in range(50):
    n = M * 10 ** rng.uniform(-6, 0, 3)
    c = n * atom_array
    gain, frequency = gains_and_frequencies(c)
    scale = (gain + frequency * c).max()
    assert np.abs(gain - frequency * c - atom_array * oxygen_rates(n)).max() < 1e-12 * scale

# Exact rational arithmetic: equation, total and lower bound hold without rounding.
exact_reactions = [(Fraction(k), r, p) for k, r, p in reactions]
exact_cases = 0
for exponent in range(-9, 10, 2):
    for _ in range(3):
        c = [Fraction(float(v)) for v in M * 10 ** rng.uniform(-8, 0, 3)]
        dt = Fraction(10) ** exponent
        w = loss_frequencies([a / b for a, b in zip(c, atoms)], exact_reactions, atoms)
        x = mpe_solve(c, dt, w)
        assert sum(x) == sum(c)
        for i in range(3):
            net = sum(w[j][i] * x[j] - w[i][j] * x[i] for j in range(3))
            assert x[i] == c[i] + dt * net
            assert x[i] >= c[i] / (1 + dt * sum(w[i])) > 0
        exact_cases += 1

# Random six-species networks in floating point, against a dense solver.
worst_safe, worst_dense = 0.0, 0.0
for _ in range(100):
    w = 10 ** rng.uniform(-6, 0, (6, 6))
    np.fill_diagonal(w, 0)
    c = 10 ** rng.uniform(-12, 0, 6)
    for dt in (1e-3, 1.0, 1e3, 1e12):
        x = np.array(mpe_solve(c, dt, w))
        assert x.min() > 0
        worst_safe = max(worst_safe, abs(x.sum() / c.sum() - 1))
        matrix = np.eye(6) + dt * (np.diag(w.sum(axis=1)) - w.T)
        dense = np.linalg.solve(matrix, c)
        if dt == 1.0:
            assert np.allclose(x, dense, rtol=1e-10, atol=1e-13 * c.sum())
        if dt == 1e12:
            worst_dense = max(worst_dense, abs(dense.sum() / c.sum() - 1))
assert worst_safe < 1e-13 and worst_dense > 1e3 * worst_safe

# Reference solution by a tight implicit Runge-Kutta integration.
reference, state, t_old = {}, n_start / M, 0.0
for t_new in (1e-5, 1e-4, 1e-3, 1.0):
    solution = solve_ivp(lambda t, y: oxygen_rates(y * M) / M, (t_old, t_new), state,
                         method="Radau", rtol=1e-10, atol=1e-16)
    assert solution.success
    state, t_old = solution.y[:, -1], t_new
    reference[t_new] = state * M
    assert abs(reference[t_new] @ atom_array / total_atoms - 1) < 1e-9

# Explicit Euler: sign threshold, conserved total, negative atoms.
loss_O = k_ozone * M * n_start[1] + 2 * k_pair * M * n_O_start
threshold = brentq(lambda dt: euler_step(c_start, dt)[0], 1e-8, 1e-4)
assert abs(threshold * loss_O - 1) < 1e-4
dt_test = 1e-5
euler_one = euler_step(c_start, dt_test)
assert euler_one[0] < 0 and abs(euler_one.sum() / total_atoms - 1) < 1e-13
euler_three = euler_step(euler_step(euler_one, dt_test), dt_test)
mpe_one = mpe_run(c_start, [dt_test])
assert abs(mpe_one.sum() / total_atoms - 1) < 1e-14

# Weighting destruction alone: positive, but atoms are created.
gain, frequency = gains_and_frequencies(c_start)
half_weighted = (c_start + dt_test * gain) / (1 + dt_test * frequency)
half_defect = half_weighted.sum() / total_atoms - 1
assert half_weighted.min() > 0 and abs(half_defect) > 1e-3

# First-order convergence over the fast stage.
fast_errors = []
for count in (100, 200, 400):
    end = mpe_run(c_start, [1e-5 / count] * count) / atom_array
    fast_errors.append(np.abs(end / reference[1e-5] - 1)[[0, 2]])
fast_ratio = fast_errors[1] / fast_errors[2]
assert np.all((fast_ratio > 1.85) & (fast_ratio < 2.15))

# Lasting ozone excess from unequal weights of the two reactants.
excess_rows = []
for dt in (1e-7, 1e-6, 1e-5):
    end = mpe_run(c_start, [dt] * round(1e-4 / dt)) / atom_array
    theta = dt * k_ozone * M * n_start[1]
    predicted = (1 + 2 * theta / 3) * (n_O_start - end[0])
    assert abs(end[2] / predicted - 1) < 0.03
    excess_rows.append((dt, theta, end[2], predicted))
coarse = mpe_run(c_start, [1e-3]) / atom_array
assert coarse[2] > 10 * reference[1e-3][2]

# Long run with geometrically growing steps.
long_errors, long_totals = [], []
for count in (1000, 2000, 4000):
    steps = np.diff(np.concatenate([[0.0], np.geomspace(1e-9, 1.0, count)])).tolist()
    end_atoms = mpe_run(c_start, steps)
    end = end_atoms / atom_array
    long_errors.append(np.abs(end / reference[1.0] - 1).max())
    long_totals.append(abs(end_atoms.sum() / total_atoms - 1))
    if count == 1000:
        n_late, last_step = end, steps[-1]
long_ratio = long_errors[1] / long_errors[2]
assert long_errors[0] < 0.01 and 1.7 < long_ratio < 2.3 and max(long_totals) < 1e-12

# Explicit Euler started on the slow branch is unstable beyond 2/loss frequency.
c, late_steps, dt_late = end_atoms.copy(), 0, 2e-5
late_loss = gains_and_frequencies(c)[1][0]
assert dt_late > 2 / late_loss
while c.min() >= 0 and late_steps < 200:
    c, late_steps = euler_step(c, dt_late), late_steps + 1
assert c.min() < 0
c = end_atoms.copy()
for _ in range(200):
    c = euler_step(c, 1 / late_loss)
    assert c.min() > 0


# Steady states are fixed points for every step length.
def steady_O(n3):
    room = total_atoms - 3 * n3
    return brentq(lambda nO: oxygen_rates([nO, (room - nO) / 2, n3])[0], 0, room,
                  xtol=1e-3, rtol=1e-15)


def ozone_balance(n3):
    nO = steady_O(n3)
    return oxygen_rates([nO, (total_atoms - nO - 3 * n3) / 2, n3])[2]


n3 = brentq(ozone_balance, 0, 0.999 * total_atoms / 3, xtol=1e-3, rtol=1e-15)
nO = steady_O(n3)
c_steady = np.array([nO, total_atoms - nO - 3 * n3, 3 * n3])
for dt in (1e-6, 1.0, 1e6):
    assert np.abs(mpe_run(c_steady, [dt]) / c_steady - 1).max() < 1e-8

# Two elements: F + H2 -> HF + H, order F, H2, HF, H, dimensionless.
hf_atoms = [1, 2, 2, 1]
hf_start = [0.1, 2.0, 0.0, 0.0]
hf_end = mpe_step(hf_start, 10.0, [(1.0, [0, 1], [2, 3])], hf_atoms)
fluorine_ratio = (hf_end[0] + hf_end[2] / 2) / 0.1
assert abs(sum(hf_end) / sum(hf_start) - 1) < 1e-14 and abs(fluorine_ratio - 1) > 0.01

# ---------------- size of neglected effects (rough inputs) ----------------
gap, crowding = 0.1, 5.0                            # cm, local over mean O density
bond_eV, cost_eV, conductivity = 1.1, 10.0, 2.7e-4  # eV, eV, W/(cm K)
diffusion_O, singlet_ratio, exponent_T = 0.3, 5.0, -2.4
heat_mean = n_O_start / M * bond_eV * const.e / (2.5 * const.k)
heat_local = crowding * heat_mean
rate_mean = (1 + heat_mean / temperature) ** exponent_T - 1
rate_local = (1 + heat_local / temperature) ** exponent_T - 1
power = nu_O2 * M * cost_eV * const.e
heat_discharge = power * gap ** 2 / (8 * conductivity)
wall_share = np.pi ** 2 * diffusion_O / gap ** 2 / loss_O
speed_O3 = 100 * np.sqrt(8 * const.k * temperature / (np.pi * 48 * const.atomic_mass))
gamma_equal = nu_O3 / (speed_O3 / 4 * 2 / gap)
number_change = reference[1.0].sum() / M - 1
pair_local = 2 * k_pair * crowding * n_O_start / (k_ozone * n_start[1])
branch = k_destroy * reference[1.0][2] / (k_ozone * M * reference[1.0][1])

print(f"pressure {pressure_torr:.0f} Torr, temperature {temperature:.0f} K, M = {M:.4e} cm^-3")
print(f"k(O+O2+M) {k_ozone:.1e} cm6/s, k(O+O3) {k_destroy:.1e} cm3/s, k(O+O+M) {k_pair:.1e} cm6/s")
print(f"dissociation frequency: O2 {nu_O2} 1/s, O3 {nu_O3} 1/s")
print(f"start: O {n_start[0]:.3e}, O2 {n_start[1]:.4e}, O3 {n_start[2]:.1f} cm^-3")
print(f"total atoms {total_atoms:.4e} cm^-3")
print(f"O loss frequency at start {loss_O:.4e} 1/s")
print(f"Euler sign threshold {threshold*1e6:.3f} us")
print(f"exact rational cases passed: {exact_cases}")
print(f"random networks, worst total defect, subtraction-free: {worst_safe:.1e}")
print(f"random networks, dt=1e12, worst total defect, dense solver: {worst_dense:.1e}")
print(f"--- one step of {dt_test*1e6:.0f} us, densities in cm^-3 ---")
for name, value in (("Euler", euler_one), ("destruction-only", half_weighted),
                    ("MPE", mpe_one), ("reference", reference[1e-5] * atom_array)):
    v = value / atom_array
    print(f"{name}: O {v[0]:.4e}, O2 {v[1]:.4e}, O3 {v[2]:.4e}")
print(f"Euler O after three steps {euler_three[0]:.3e} cm^-3")
print(f"relative total defect: Euler {euler_one.sum()/total_atoms-1:.1e}, "
      f"MPE {mpe_one.sum()/total_atoms-1:.1e}")
print(f"relative total defect, destruction-only {half_defect:.3e}")
print("--- fast stage to 10 us: relative errors of O and O3 ---")
for count, error in zip((100, 200, 400), fast_errors):
    print(f"{count} steps: O {error[0]:.3e}, O3 {error[1]:.3e}")
print(f"error ratio 200/400 steps: O {fast_ratio[0]:.3f}, O3 {fast_ratio[1]:.3f}")
print(f"--- O3 at 100 us, reference {reference[1e-4][2]:.4e} cm^-3 ---")
for dt, theta, found, predicted in excess_rows:
    print(f"dt {dt*1e6:.1f} us, theta {theta:.4f}: MPE {found:.4e}, formula {predicted:.4e} cm^-3")
print(f"one 1 ms step: O3 MPE {coarse[2]:.3e}, reference {reference[1e-3][2]:.3e} cm^-3")
print("--- growing steps to 1 s ---")
print(f"reference: O {reference[1.0][0]:.4e}, O2 {reference[1.0][1]:.4e}, O3 {reference[1.0][2]:.4e} cm^-3")
print(f"MPE 1000 steps: O {n_late[0]:.4e}, O2 {n_late[1]:.4e}, O3 {n_late[2]:.4e} cm^-3")
print(f"last step {last_step*1e3:.2f} ms = {last_step/threshold:.0f} Euler thresholds")
print("largest relative error at end time, 1000/2000/4000 steps: " + ", ".join(f"{e:.2e}" for e in long_errors))
print(f"error ratio 2000/4000 steps {long_ratio:.3f}; worst total defect {max(long_totals):.1e}")
print(f"late Euler, dt {dt_late*1e6:.0f} us (limit {2e6/late_loss:.2f} us): negative after {late_steps} steps")
print(f"steady state: O {nO:.3e}, O3 {n3:.3e} cm^-3")
print(f"F + H2 test (F 0.1, H2 1, k*dt 10): fluorine after/before {fluorine_ratio:.3f}")
print("--- neglected effects ---")
print(f"inputs: gap {gap*10:.0f} mm, crowding {crowding:.0f}, O3 bond {bond_eV} eV, cost {cost_eV:.0f} eV per O2")
print(f"inputs: conductivity {conductivity:.1e} W/(cm K), D(O) {diffusion_O} cm2/s, k(O+O2+M) ~ T^{exponent_T}")
print(f"recombination heating {heat_mean:.1f} K, rate change {100*rate_mean:.1f} %")
print(f"same, crowded atoms {heat_local:.1f} K, rate change {100*rate_local:.1f} %")
print(f"discharge power {power:.3f} W/cm3, mid-gap heating {heat_discharge:.2f} K")
print(f"wall loss of O in slowest diffusion mode over gas loss {100*wall_share:.3f} %")
print(f"O3 wall probability equal to electron loss {gamma_equal:.2e}")
print(f"change of molecule number at 1 s {100*number_change:.2f} %")
print(f"O+O over O+O2 atom loss, crowded {100*pair_local:.2f} %")
print(f"O+O3 over O+O2 at 1 s {100*branch:.2f} %")
print(f"at end time, O3 loss via excited O2 ({singlet_ratio:.0f} per dissociation) over O3 source {100*singlet_ratio*branch:.1f} %")
print("all assertions hold")
```

It prints:

```
pressure 760 Torr, temperature 300 K, M = 2.4463e+19 cm^-3
k(O+O2+M) 6.0e-34 cm6/s, k(O+O3) 8.0e-15 cm3/s, k(O+O+M) 1.0e-33 cm6/s
dissociation frequency: O2 0.01 1/s, O3 0.1 1/s
start: O 5.000e+16, O2 2.4438e+19, O3 0.0 cm^-3
total atoms 4.8926e+19 cm^-3
O loss frequency at start 3.6115e+05 1/s
Euler sign threshold 2.769 us
exact rational cases passed: 30
random networks, worst total defect, subtraction-free: 8.9e-16
random networks, dt=1e12, worst total defect, dense solver: 8.2e-05
--- one step of 10 us, densities in cm^-3 ---
Euler: O -1.3057e+17, O2 2.4259e+19, O3 1.7935e+17
destruction-only: O 1.0844e+16, O2 2.4261e+19, O3 1.7864e+17
MPE: O 1.0844e+16, O2 2.4261e+19, O3 1.3114e+17
reference: O 1.3796e+15, O2 2.4390e+19, O3 4.8403e+16
Euler O after three steps -9.072e+17 cm^-3
relative total defect: Euler -2.2e-16, MPE 4.4e-16
relative total defect, destruction-only 2.900e-03
--- fast stage to 10 us: relative errors of O and O3 ---
100 steps: O 6.480e-02, O3 2.198e-02
200 steps: O 3.227e-02, O3 1.100e-02
400 steps: O 1.610e-02, O3 5.505e-03
error ratio 200/400 steps: O 2.004, O3 1.999
--- O3 at 100 us, reference 4.9822e+16 cm^-3 ---
dt 0.1 us, theta 0.0359: MPE 5.1010e+16, formula 5.1194e+16 cm^-3
dt 1.0 us, theta 0.3587: MPE 6.1692e+16, formula 6.1955e+16 cm^-3
dt 10.0 us, theta 3.5870: MPE 1.6749e+17, formula 1.6956e+17 cm^-3
one 1 ms step: O3 MPE 5.617e+18, reference 5.026e+16 cm^-3
--- growing steps to 1 s ---
reference: O 1.4952e+12, O2 2.3678e+19, O3 5.2366e+17 cm^-3
MPE 1000 steps: O 1.4947e+12, O2 2.3677e+19, O3 5.2386e+17 cm^-3
last step 20.53 ms = 7414 Euler thresholds
largest relative error at end time, 1000/2000/4000 steps: 3.83e-04, 1.87e-04, 9.25e-05
error ratio 2000/4000 steps 2.023; worst total defect 2.4e-15
late Euler, dt 20 us (limit 5.69 us): negative after 6 steps
steady state: O 3.279e+12, O3 5.933e+18 cm^-3
F + H2 test (F 0.1, H2 1, k*dt 10): fluorine after/before 3.727
--- neglected effects ---
inputs: gap 1 mm, crowding 5, O3 bond 1.1 eV, cost 10 eV per O2
inputs: conductivity 2.7e-04 W/(cm K), D(O) 0.3 cm2/s, k(O+O2+M) ~ T^-2.4
recombination heating 10.4 K, rate change -7.9 %
same, crowded atoms 52.2 K, rate change -31.9 %
discharge power 0.392 W/cm3, mid-gap heating 1.81 K
wall loss of O in slowest diffusion mode over gas loss 0.082 %
O3 wall probability equal to electron loss 5.50e-07
change of molecule number at 1 s -1.07 %
O+O over O+O2 atom loss, crowded 3.41 %
O+O3 over O+O2 at 1 s 1.21 %
at end time, O3 loss via excited O2 (5 per dissociation) over O3 source 6.0 %
all assertions hold
```
